# Kane's direct tunnelling rate from a swept two-level model

## What I want to compare

For a direct gap $E_g$ in a uniform field, Kane's first-order rate per volume is

$$G_K=\frac{e^2F^2m_r^{1/2}}{18\pi\hbar^2E_g^{1/2}}\,e^{-B},\qquad B=\frac{\pi m_r^{1/2}E_g^{3/2}}{2\hbar eF}.$$

It belongs to a transmission $T_K=(\pi^2/9)\,e^{-B}$ at zero transverse wavevector. I take the smallest model with this exponent, one conduction and one valence level swept past each other, and solve it in closed form. Then I see which part of $G_K$ comes from the model and which from first order.

**Conventions.** $e>0$ and $F>0$ are magnitudes. The force on an electron is $+eF$ along $x$, so its potential energy is $-eFx$. The reduced mass obeys $1/m_r=1/m_c+1/m_v$, with both masses positive. $G$ counts electron-hole pairs and includes both spins.

## The model

For each transverse wavevector of magnitude $k_\perp$ and each spin I use the block

$$H=f(k)\,\mathbb 1+\begin{pmatrix}\hbar vk & E_g/2-i\hbar vk_\perp\\ E_g/2+i\hbar vk_\perp & -\hbar vk\end{pmatrix},\qquad v^2=\frac{E_g}{4m_r}.$$

The two energies differ by

$$\eta=\sqrt{E_g^2+4\hbar^2v^2(k^2+k_\perp^2)}\simeq E_g+\frac{\hbar^2(k^2+k_\perp^2)}{2m_r},$$

where the last form is the expansion at small wavevector. This fixes $v$. The common term $f(k)$ allows $m_c\ne m_v$ but gives both levels the same phase, so it drops out of $T$.

In the envelope equation $k$ becomes $-i\partial_x$ and $-eFx$ is added. A spinor times $e^{ik(t)x}$ solves the time-dependent equation if $\hbar\dot k=eF$, because the time derivative of the exponential then supplies $-eFx$. What remains is a two-level problem in time.

A constant phase of the second basis state makes the off-diagonal element real, equal to $E_\perp/2$ with $E_\perp^2=E_g^2+4\hbar^2v^2k_\perp^2$. With $s=2\hbar vk/E_\perp$ the amplitudes $(a,b)$ obey

$$i\frac{d}{ds}\begin{pmatrix}a\\b\end{pmatrix}=\frac{\lambda}{2}\begin{pmatrix}s&1\\1&-s\end{pmatrix}\begin{pmatrix}a\\b\end{pmatrix},\qquad \lambda=\frac{E_\perp^2}{2\hbar v\,eF}.$$

One number, $\lambda$, is left. At $s\to-\infty$ state $a$ is the valence level, and at $s\to+\infty$ it is the conduction level. An electron that starts in $a$ and stays in $a$ has tunnelled, so $T=|a(+\infty)|^2$ for a start with $|a|=1$.

## Closed solution

Let $z=\sqrt\lambda\,e^{-3\pi i/4}s$ and

$$M_n(z)=\int_0^\infty t^{\,n+i\lambda/4}\,e^{-zt-t^2/2}\,dt .$$

I try

$$b=e^{-z^2/4}M_0,\qquad a=\frac{2e^{3\pi i/4}}{\sqrt\lambda}\,e^{-z^2/4}\,(zM_0+M_1).$$

Since $dM_n/dz=-M_{n+1}$, the second row of the equation holds at once. The first row needs

$$M_2=(1+i\lambda/4)M_0-zM_1,$$

which is one integration by parts.

For $s\to-\infty$ the argument of $z$ is $\pi/4$ and $|e^{-z^2/4}|=1$. There $M_0$ falls as $1/|s|$, while $|zM_0|$ tends to a constant and $M_1$ vanishes. The solution therefore starts purely in $a$, as required.

I don't need to follow it to $+\infty$. If $\psi(s)$ solves the equation, so does $\sigma_z\psi(-s)$, and this mirror solution ends purely in $a$. The overlap of two solutions is conserved. Evaluating it at $s=0$ and at $s\to+\infty$ gives

$$\sqrt T=\left|\frac{|a(0)|^2-|b(0)|^2}{|a(0)|^2+|b(0)|^2}\right|.$$

At $s=0$ both integrals are gamma functions:

$$\left|\frac{b(0)}{a(0)}\right|^2=\frac{\lambda}{4}\,\frac{|M_0(0)|^2}{|M_1(0)|^2}
=\frac{\lambda}{8}\,\frac{|\Gamma(\tfrac12+i\lambda/8)|^2}{|\Gamma(1+i\lambda/8)|^2}=\tanh\frac{\pi\lambda}{8}.$$

Hence $\sqrt T=e^{-\pi\lambda/4}$, and

$$\boxed{T=e^{-\pi\lambda/2}}$$

for every $\lambda>0$. This is the Landau-Zener formula. At $k_\perp=0$, inserting $v$ gives $\pi\lambda/2=B$. The model has Kane's exponent with prefactor 1.

## The same model to first order

Now I use the eigenstates of the swept matrix. Their coupling is the interband term $eFX_{cv}$, with $X_{cv}=i\langle u_c|\partial_ku_v\rangle$. In the variable $s$ it becomes $\langle u_c|\partial_su_v\rangle=1/[2(1+s^2)]$, for real eigenvectors of suitable sign. Keeping the valence amplitude at 1, I get, up to a phase,

$$A_1=\int_{-\infty}^{\infty}\frac{e^{i\varphi(s)}}{2(1+s^2)}\,ds,\qquad \varphi=\lambda\int_0^s\sqrt{1+s'^2}\,ds'.$$

The phase is stationary where $\sqrt{1+s^2}=0$. In the upper half-plane this is $s=i$, the branch point at which the two bands meet. There $i\varphi=-\pi\lambda/4$, which after squaring is again the exponent $-\pi\lambda/2$.

To get the prefactor I write $s=\sinh u$ and $u=i\pi/2+w$. Then $A_1=e^{-\pi\lambda/4}J(\lambda)$ with

$$J=\int\frac{dw}{2i\sinh w}\,\exp\!\left[i\lambda\left(\frac w2-\frac{\sinh2w}{4}\right)\right],$$

on a path passing below $w=0$. For large $\lambda$ the relevant $w$ scale as $\lambda^{-1/3}$, and the integrand becomes $e^{-i\lambda w^3/3}/(2iw)$. I turn the path into two rays with arguments $-5\pi/6$ and $-\pi/6$, joined by a small arc. On both rays the exponential is $e^{-\lambda|w|^3/3}$, so their contributions cancel. The arc turns through $2\pi/3$ and leaves

$$J\to\frac{1}{2i}\,\frac{2\pi i}{3}=\frac{\pi}{3},\qquad |A_1|^2\to\frac{\pi^2}{9}\,e^{-\pi\lambda/2}.$$

This is Kane's $\pi^2/9$.

One order further, $1/\sinh w$ contributes the relative factor $-w^2/6$ and the phase contributes $-i\lambda w^5/15$. Integration by parts turns the latter into $-2w^2/15$. The sum, $-3w^2/10$, integrated along the rays, gives

$$J\simeq\frac{\pi}{3}+\frac{\sqrt3}{20}\,\Gamma\!\left(\tfrac23\right)\left(\frac3\lambda\right)^{2/3}.$$

For finite $\lambda$ I move the path to $u=r+i\pi/4$. It crosses no pole, and the integral becomes real and rapidly convergent:

$$J=\sqrt2\int_0^\infty\frac{\cosh r\cos(\lambda r/2)+\sinh r\sin(\lambda r/2)}{\cosh2r}\;e^{\lambda[\pi/8-\cosh(2r)/4]}\,dr.$$

As a check at $\lambda=60$, this integral gives $J=$ 1.0626 and the two-term formula gives 1.0631.

## From transmission to rate

The exponent is linear in $k_\perp^2$ because $E_\perp^2$ is:

$$T(k_\perp)=\exp(-B-\gamma k_\perp^2),\qquad \gamma=\frac{\pi\hbar E_g^{1/2}}{2m_r^{1/2}eF}.$$

I take the valence states as full and the conduction states as empty before the crossing. With two spins, the density of states in wavevector space is $2/(2\pi)^3$ per volume. The field carries the states through $k=0$ at the rate $eF/\hbar$. Therefore

$$G=\frac{2}{(2\pi)^3}\,\frac{eF}{\hbar}\int T(k_\perp)\,d^2k_\perp
=\frac{2}{(2\pi)^3}\,\frac{eF}{\hbar}\,\frac{\pi}{\gamma}\,e^{-B}
=\frac{e^2F^2m_r^{1/2}}{2\pi^3\hbar^2E_g^{1/2}}\,e^{-B}.$$

Multiplying by $\pi^2/9$ turns $2\pi^3$ into $18\pi$ and gives $G_K$. The ratio is

$$\frac{G}{G_K}=\frac{9}{\pi^2},$$

or 0.9119, at every field.

## Numbers for a photodiode layer

I apply this to a model absorber layer of the InGaAs avalanche-photodiode kind. I assume a gap of 0.75 eV and a reduced mass of 0.02 free-electron masses. The layer is 1000 nm thick and carries a uniform field. These are results of the model layer.

At $k_\perp=0$ the transmissions are:

| $F$ (V/cm) | $\lambda$ | Closed solution $e^{-B}$ | Kane $(\pi^2/9)e^{-B}$ | Full first order $J^2e^{-B}$ |
|---|---|---|---|---|
| 1.5 × 10⁵ | 22.2 | 7.35 × 10⁻¹⁶ | 8.06 × 10⁻¹⁶ | 8.52 × 10⁻¹⁶ |
| 2 × 10⁵ | 16.6 | 4.46 × 10⁻¹² | 4.90 × 10⁻¹² | 5.23 × 10⁻¹² |
| 2.5 × 10⁵ | 13.3 | 8.31 × 10⁻¹⁰ | 9.12 × 10⁻¹⁰ | 9.83 × 10⁻¹⁰ |

In these rows the full first-order value lies above Kane's, which lies above the closed solution. The factor $J^2$ is 1.158, 1.171 and 1.182 from the lowest field to the highest, against the limit $\pi^2/9=$ 1.097. Evaluating the first-order integral more accurately at these fields thus moves it away from the solution of the model.

For the dark current I let each generated pair carry one charge $e$ through the circuit, without multiplication. The current density is then $j=eGW$:

| $F$ (V/cm) | $G$ (cm⁻³ s⁻¹) | $G_K$ (cm⁻³ s⁻¹) | $j$ (A/cm²) |
|---|---|---|---|
| 1.5 × 10⁵ | 2.40 × 10¹⁵ | 2.63 × 10¹⁵ | 3.84 × 10⁻⁸ |
| 2 × 10⁵ | 2.59 × 10¹⁹ | 2.84 × 10¹⁹ | 4.15 × 10⁻⁴ |
| 2.5 × 10⁵ | 7.53 × 10²¹ | 8.26 × 10²¹ | 0.121 |

The logarithmic slope follows from $G\propto F^2e^{-B}$ with $B\propto1/F$:

$$\frac{d\ln G}{d\ln F}=2+B.$$

At the middle field it is 28.1. To compare this with the prefactor, I ask which relative change of field would mimic the factor $\pi^2/9$. To first order in that change it is $\ln(\pi^2/9)/(2+B)$, or 0.33 percent.

## What the comparison settles

For two coupled bands with the dispersion above, a uniform field, full valence states and empty conduction states, Kane's exponent and the factor $F^2m_r^{1/2}E_g^{-1/2}$ both follow from the closed solution. The number $18\pi$ comes from stopping at first order in $eFX_{cv}$ and taking the weak-field limit. Solving the two-level sweep replaces it by $2\pi^3$.